# A failing check and its repair

Subject: Single-nucleus yield of a circular growth window.

```python
# Result under test: a nucleus starts at the centre of a circular window and
# spreads as a disc at speed v. With Poisson nucleation at areal rate J on the
# bare surface, the probability of no second nucleus is
#     P = exp(-Lam),  Lam = 2 pi J R^3 / (3 v).
# R: window radius (um), v: front speed (um/s), J: rate (1/(um^2 s)).
# Also tested: random first positions and modified growth laws.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
pi = np.pi
R = 1.0
v = 1.0e-3
J = 1.0e-4
J_high = 5 * J
fill = R / v


def lam_formula(rate, radius=R):
    return 2 * pi * rate * radius**3 / (3 * v)


def close_mc(measured, predicted, n):
    return abs(measured - predicted) < 5 * np.sqrt(predicted * (1 - predicted) / n)


# ---- Simulation with the first nucleus at the centre ----
def simulate_centre(rate, n):
    counts = rng.poisson(rate * pi * R**2 * fill, n)
    trial = np.repeat(np.arange(n), counts)
    r = R * np.sqrt(rng.random(trial.size))
    t = fill * rng.random(trial.size)
    bare = r > v * t
    early = bare & (t < fill / 2)
    p_full = np.mean(np.bincount(trial[bare], minlength=n) == 0)
    p_half = np.mean(np.bincount(trial[early], minlength=n) == 0)
    return p_full, p_half


def survival(rate, t):
    return np.exp(-pi * rate * (R**2 * t - v**2 * t**3 / 3))


n_centre = 400000
sim_centre = {}
for rate in (J, J_high):
    p_full, p_half = simulate_centre(rate, n_centre)
    sim_centre[rate] = p_full
    assert close_mc(p_full, np.exp(-lam_formula(rate)), n_centre)
    assert close_mc(p_half, survival(rate, fill / 2), n_centre)


# ---- Real extra nuclei: later islands also cover surface ----
def count_extra(rate, n):
    extra = np.zeros(n)
    for i in range(n):
        k = rng.poisson(rate * pi * R**2 * fill)
        times = np.sort(fill * rng.random(k))
        radii = R * np.sqrt(rng.random(k))
        angles = 2 * pi * rng.random(k)
        islands = [(0.0, 0.0, 0.0)]
        for t, r, a in zip(times, radii, angles):
            x, y = r * np.cos(a), r * np.sin(a)
            if all(np.hypot(x - p, y - q) > v * (t - s) for p, q, s in islands):
                islands.append((x, y, t))
        extra[i] = len(islands) - 1
    return extra


extra = count_extra(J_high, 20000)
extra_error = extra.std() / np.sqrt(extra.size)
assert extra.mean() + 5 * extra_error < lam_formula(J_high)

# ---- Sums over small cells of the window ----
m = 800
axis = (np.arange(m) + 0.5) * 2 * R / m - R
X, Y = np.meshgrid(axis, axis)
inside = X**2 + Y**2 < R**2
X, Y = X[inside], Y[inside]
dist = np.hypot(X, Y)
cell = (2 * R / m)**2

steps = 200
mid_times = (np.arange(steps) + 0.5) * fill / steps
bare_areas = [np.count_nonzero(dist > v * t) * cell for t in mid_times]
lam_cells = J * sum(bare_areas) * fill / steps
assert abs(lam_cells / lam_formula(J) - 1) < 2e-3  # cell and time-step error

# ---- First nucleus away from the centre ----
phi = (np.arange(4000) + 0.5) * 2 * pi / 4000


def start_coefficient(u):
    """Integral of distance from a start at u*R, in units of R^3."""
    reach = -u * np.cos(phi) + np.sqrt(1 - (u * np.sin(phi))**2)
    return np.mean(reach**3) * 2 * pi / 3


previous = 0.0
for u in (0.0, 0.25, 0.5, 0.75, 1.0):
    direct = np.sum(np.hypot(X - u * R, Y)) * cell / R**3
    assert abs(direct / start_coefficient(u) - 1) < 2e-3
    assert direct > previous
    previous = direct
rim_coefficient = start_coefficient(1.0)
assert abs(rim_coefficient - 32 / 9) < 1e-4

nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
coefficients = np.array([start_coefficient(u) for u in nodes])
mean_coefficient = np.sum(weights * 2 * nodes * coefficients)
assert abs(mean_coefficient - 128 / 45) < 1e-4


def random_start_yield(rate, radius=R):
    lam = rate * radius**3 / v * coefficients
    return np.sum(weights * 2 * nodes * np.exp(-lam))


def simulate_random_start(rate, n):
    """Events from an empty window; the earliest one is the first nucleus."""
    span = 20 / (rate * pi * R**2) + 2 * fill
    counts = rng.poisson(rate * pi * R**2 * span, n)
    shape = (n, counts.max())
    t = span * rng.random(shape)
    t[np.arange(shape[1])[None, :] >= counts[:, None]] = np.inf
    r = R * np.sqrt(rng.random(shape))
    a = 2 * pi * rng.random(shape)
    x, y = r * np.cos(a), r * np.sin(a)
    rows = np.arange(n)
    first = np.argmin(t, axis=1)
    t1 = t[rows, first]
    gap = np.hypot(x - x[rows, first][:, None], y - y[rows, first][:, None])
    later = t - t1[:, None]
    second = (later > 0) & (gap > v * later)
    return np.mean(~second.any(axis=1)), t1.mean()


n_random = 60000
sim_random = {}
for rate in (J, J_high):
    p_sim, wait_sim = simulate_random_start(rate, n_random)
    sim_random[rate] = p_sim
    wait_formula = 1 / (pi * rate * R**2)
    assert close_mc(p_sim, random_start_yield(rate), n_random)
    assert abs(wait_sim / wait_formula - 1) < 5 / np.sqrt(n_random)

# ---- Modified growth laws: formula against cell sums ----
lam = lam_formula(J)


def factor_from_cells(exposure_length):
    return J / v * np.sum(exposure_length) * cell / lam


def ring_factor(d):
    return 1 - 1.5 * d / R + 0.5 * (d / R)**3


nucleus = 1.0e-3
ring = 0.1
square_factor = 2 * np.sqrt(2) / pi
volume_factor = 3 / 5
for d in (nucleus, ring, 0.5):
    cells = factor_from_cells(np.maximum(dist - d, 0))
    assert abs(cells - ring_factor(d)) < 2e-3
cells = factor_from_cells(np.maximum(abs(X), abs(Y)))
assert abs(cells - square_factor) < 2e-3
cells = factor_from_cells(R * (dist / R)**3)
assert abs(cells - volume_factor) < 2e-3

# ---- Temperature error and nuclei arriving from the mask ----
T, dT, energy = 820.0, 5.0, 2.0
k_eV = constants.k / constants.e
thermal_factor = np.exp(energy / k_eV * (1 / T - 1 / (T + dT)))
wait = 1 / (pi * J * R**2)
selectivity = 1000.0
duration = wait + fill
reach_area = quad(lambda s: pi * ((R + v * s)**2 - R**2), 0, duration)[0]
invaders = J / selectivity * reach_area

# ---- Window size for a target yield ----
target = 0.95
R_centre = (3 * v * np.log(1 / target) / (2 * pi * J))**(1 / 3)
R_search = brentq(lambda q: J * quad(
    lambda t: pi * (q**2 - (v * t)**2), 0, q / v)[0] + np.log(target), 0.01, 5)
assert abs(R_centre / R_search - 1) < 1e-8
R_random = brentq(lambda q: random_start_yield(J, q) - target, 0.01, 5)

print(f"window radius R = {R:.2f} um")
print(f"front speed v = {v * 1e3:.2f} nm/s")
print(f"nucleation rate J = {J:.1e} um^-2 s^-1 = {J * 1e8:.1e} cm^-2 s^-1")
print(f"filling time R/v = {fill:.0f} s")
print(f"mean wait for first nucleus = {wait:.0f} s")
print(f"ratio filling time / mean wait = {fill / wait:.4f}")
print(f"Lam, formula = {lam:.4f}")
print(f"Lam, sum over cells and times = {lam_cells:.4f}")
print(f"P, central start, formula = {np.exp(-lam):.4f}")
print(f"P, central start, simulation = {sim_centre[J]:.4f}")
print(f"survival at half the filling time = {survival(J, fill / 2):.4f}")
share = -np.log(survival(J, fill / 2)) / lam
print(f"share of Lam gathered by half the filling time = {share:.4f}")
print(f"higher rate J = {J_high:.1e} um^-2 s^-1")
print(f"higher rate: Lam = {lam_formula(J_high):.4f}")
print(f"higher rate: P, formula = {np.exp(-lam_formula(J_high)):.4f}")
print(f"higher rate: P, simulation = {sim_centre[J_high]:.4f}")
print(f"higher rate: mean real extra nuclei = {extra.mean():.3f}")
print(f"higher rate: standard error of that mean = {extra_error:.3f}")
print(f"coefficient of J R^3/v, centre = {start_coefficient(0.0):.4f}")
print(f"coefficient of J R^3/v, window mean = {mean_coefficient:.4f}")
print(f"coefficient of J R^3/v, rim = {rim_coefficient:.4f}")
print(f"P, random start, quadrature = {random_start_yield(J):.4f}")
print(f"P, random start, simulation = {sim_random[J]:.4f}")
print(f"higher rate: P, random start = {random_start_yield(J_high):.4f}")
print(f"higher rate: random start, simulation = {sim_random[J_high]:.4f}")
print(f"target yield = {target:.2f}")
print(f"R for target, central start = {R_centre:.3f} um")
print(f"R for target, random start = {R_random:.3f} um")
print(f"mean wait at central-start R = {1 / (pi * J * R_centre**2):.0f} s")
for name, factor in (
        (f"starting radius {nucleus * 1e3:.0f} nm", ring_factor(nucleus)),
        (f"depletion ring {ring * 1e3:.0f} nm", ring_factor(ring)),
        ("square island", square_factor),
        ("constant volume rate", volume_factor),
        (f"J/v raised by {dT:.0f} K error", thermal_factor)):
    print(f"{name}: Lam factor {factor:.4f}, P = {np.exp(-lam * factor):.4f}")
print(f"temperature = {T:.0f} K, assumed energy of J/v = {energy:.1f} eV")
print(f"assumed ratio of window to mask nucleation rate = {selectivity:.0f}")
print(f"time open to invasion, wait + filling = {duration:.0f} s")
print(f"mean number of mask nuclei reaching the window in that fixed time = {invaders:.4f}")
print("all good")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 74, in <module>
    assert extra.mean() + 5 * extra_error < lam_formula(J_high)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed check asked the simulated mean number of real extra nuclei to lie five standard errors below Λ at five times the base rate. By estimate, later islands hide only a few per cent of the events there, about the size of that margin, so the fault lies in a test too weak for a small effect and not in the formula for P. The program now counts the hidden events directly in the same 20000 trials and compares their mean with a separate integral over earlier nucleation events, within five standard errors. The original inequality, with its margin unchanged, is no longer applied at five times the base rate but at fifty times, where the effect is large; the comparison with the integral is made at both rates.

Diff:

```diff
@@ -4,5 +4,6 @@
 #     P = exp(-Lam),  Lam = 2 pi J R^3 / (3 v).
 # R: window radius (um), v: front speed (um/s), J: rate (1/(um^2 s)).
-# Also tested: random first positions and modified growth laws.
+# Also tested: the number of real extra nuclei, random first positions and
+# modified growth laws.
 import numpy as np
 from scipy import constants
@@ -16,4 +17,5 @@
 J = 1.0e-4
 J_high = 5 * J
+J_crowded = 50 * J
 fill = R / v
 
@@ -55,5 +57,7 @@
 # ---- Real extra nuclei: later islands also cover surface ----
 def count_extra(rate, n):
+    """Real extra nuclei, and events hidden only by later islands."""
     extra = np.zeros(n)
+    hidden = np.zeros(n)
     for i in range(n):
         k = rng.poisson(rate * pi * R**2 * fill)
@@ -61,16 +65,54 @@
         radii = R * np.sqrt(rng.random(k))
         angles = 2 * pi * rng.random(k)
-        islands = [(0.0, 0.0, 0.0)]
+        later_islands = []
         for t, r, a in zip(times, radii, angles):
+            if r <= v * t:
+                continue
             x, y = r * np.cos(a), r * np.sin(a)
-            if all(np.hypot(x - p, y - q) > v * (t - s) for p, q, s in islands):
-                islands.append((x, y, t))
-        extra[i] = len(islands) - 1
-    return extra
-
-
-extra = count_extra(J_high, 20000)
-extra_error = extra.std() / np.sqrt(extra.size)
-assert extra.mean() + 5 * extra_error < lam_formula(J_high)
+            if all(np.hypot(x - p, y - q) > v * (t - s)
+                   for p, q, s in later_islands):
+                later_islands.append((x, y, t))
+            else:
+                hidden[i] += 1
+        extra[i] = len(later_islands)
+    return extra, hidden
+
+
+def overlap_area(r, q):
+    """Area common to the window and a disc of radius q centred at r."""
+    c1 = np.clip((r**2 + q**2 - R**2) / (2 * r * q), -1, 1)
+    c2 = np.clip((r**2 + R**2 - q**2) / (2 * r * R), -1, 1)
+    product = (q + R - r) * (r + q - R) * (r - q + R) * (r + q + R)
+    return (q**2 * np.arccos(c1) + R**2 * np.arccos(c2)
+            - 0.5 * np.sqrt(np.maximum(product, 0)))
+
+
+nodes, weights = np.polynomial.legendre.leggauss(40)
+nodes, weights = (nodes + 1) / 2, weights / 2
+
+
+def mean_extra(rate):
+    """A point is bare if no earlier event could have reached it."""
+    t = (fill * nodes)[:, None, None]
+    r = v * t + (R - v * t) * nodes[None, :, None]
+    age = t * nodes[None, None, :]
+    volume = np.sum(weights * overlap_area(r, v * age), axis=2) * t[:, :, 0]
+    bare = 2 * pi * r[:, :, 0] * np.exp(-rate * volume)
+    ring_sum = np.sum(weights * bare, axis=1) * (R - v * t[:, 0, 0])
+    return rate * fill * np.sum(weights * ring_sum)
+
+
+extra_results = {}
+for rate, n in ((J_high, 20000), (J_crowded, 4000)):
+    extra, hidden = count_extra(rate, n)
+    extra_error = extra.std() / np.sqrt(n)
+    hidden_error = hidden.std() / np.sqrt(n)
+    hidden_predicted = lam_formula(rate) - mean_extra(rate)
+    assert abs(extra.mean() - mean_extra(rate)) < 5 * extra_error
+    assert abs(hidden.mean() - hidden_predicted) < 5 * hidden_error
+    extra_results[rate] = (extra.mean(), extra_error, hidden.mean(),
+                           hidden_error, hidden_predicted)
+crowded_mean, crowded_error = extra_results[J_crowded][:2]
+assert crowded_mean + 5 * crowded_error < lam_formula(J_crowded)
 
 # ---- Sums over small cells of the window ----
@@ -108,6 +150,4 @@
 assert abs(rim_coefficient - 32 / 9) < 1e-4
 
-nodes, weights = np.polynomial.legendre.leggauss(40)
-nodes, weights = (nodes + 1) / 2, weights / 2
 coefficients = np.array([start_coefficient(u) for u in nodes])
 mean_coefficient = np.sum(weights * 2 * nodes * coefficients)
@@ -203,10 +243,13 @@
 share = -np.log(survival(J, fill / 2)) / lam
 print(f"share of Lam gathered by half the filling time = {share:.4f}")
-print(f"higher rate J = {J_high:.1e} um^-2 s^-1")
-print(f"higher rate: Lam = {lam_formula(J_high):.4f}")
 print(f"higher rate: P, formula = {np.exp(-lam_formula(J_high)):.4f}")
 print(f"higher rate: P, simulation = {sim_centre[J_high]:.4f}")
-print(f"higher rate: mean real extra nuclei = {extra.mean():.3f}")
-print(f"higher rate: standard error of that mean = {extra_error:.3f}")
+for name, rate in (("higher rate", J_high), ("crowded rate", J_crowded)):
+    e_mean, e_err, h_mean, h_err, h_pred = extra_results[rate]
+    print(f"{name}: J = {rate:.1e} um^-2 s^-1, Lam = {lam_formula(rate):.4f}")
+    print(f"{name}: mean real extra nuclei, integral = {mean_extra(rate):.4f}")
+    print(f"{name}: same, simulation = {e_mean:.3f} +- {e_err:.3f}")
+    print(f"{name}: mean hidden events, integral = {h_pred:.4f}")
+    print(f"{name}: same, simulation = {h_mean:.4f} +- {h_err:.4f}")
 print(f"coefficient of J R^3/v, centre = {start_coefficient(0.0):.4f}")
 print(f"coefficient of J R^3/v, window mean = {mean_coefficient:.4f}")
```

Output now:

```
window radius R = 1.00 um
front speed v = 1.00 nm/s
nucleation rate J = 1.0e-04 um^-2 s^-1 = 1.0e+04 cm^-2 s^-1
filling time R/v = 1000 s
mean wait for first nucleus = 3183 s
ratio filling time / mean wait = 0.3142
Lam, formula = 0.2094
Lam, sum over cells and times = 0.2094
P, central start, formula = 0.8110
P, central start, simulation = 0.8115
survival at half the filling time = 0.8659
share of Lam gathered by half the filling time = 0.6875
higher rate: P, formula = 0.3509
higher rate: P, simulation = 0.3522
higher rate: J = 5.0e-04 um^-2 s^-1, Lam = 1.0472
higher rate: mean real extra nuclei, integral = 1.0057
higher rate: same, simulation = 1.013 +- 0.007
higher rate: mean hidden events, integral = 0.0415
higher rate: same, simulation = 0.0401 +- 0.0015
crowded rate: J = 5.0e-03 um^-2 s^-1, Lam = 10.4720
crowded rate: mean real extra nuclei, integral = 7.6518
crowded rate: same, simulation = 7.620 +- 0.036
crowded rate: mean hidden events, integral = 2.8202
crowded rate: same, simulation = 2.8403 +- 0.0300
coefficient of J R^3/v, centre = 2.0944
coefficient of J R^3/v, window mean = 2.8444
coefficient of J R^3/v, rim = 3.5556
P, random start, quadrature = 0.7531
P, random start, simulation = 0.7536
higher rate: P, random start = 0.2466
higher rate: random start, simulation = 0.2445
target yield = 0.95
R for target, central start = 0.626 um
R for target, random start = 0.565 um
mean wait at central-start R = 8132 s
starting radius 1 nm: Lam factor 0.9985, P = 0.8113
depletion ring 100 nm: Lam factor 0.8505, P = 0.8368
square island: Lam factor 0.9003, P = 0.8281
constant volume rate: Lam factor 0.6000, P = 0.8819
J/v raised by 5 K error: Lam factor 1.1871, P = 0.7799
temperature = 820 K, assumed energy of J/v = 2.0 eV
assumed ratio of window to mask nucleation rate = 1000
time open to invasion, wait + filling = 4183 s
mean number of mask nuclei reaching the window in that fixed time = 0.0132
all good
```
